# Langevin Capture of Argon Atoms by Argon Ions: test program

```python
"""
Langevin capture of an atom by a singly charged ion, tested for Ar+ with Ar.
Result under test (Hartree atomic units):
    k = 2*pi*sqrt(alpha/mu),   b_c = (2*alpha/E)**(1/4),   r_c = b_c/sqrt(2)
alpha: dipole polarizability of the atom;  mu: reduced mass;
E = mu*v**2/2: energy of relative motion;  v: relative speed;
b_c: largest impact parameter that leads over the centrifugal barrier;
r_c: barrier radius at b_c;  k: capture coefficient, speed times cross section.
The long-range potential is -alpha/(2 r**4).
Some neglected effects are sized with a Hartree-Fock argon atom and with a
two-state model of resonant electron exchange outside the barrier. That model
has a single assumed coupling, and its paths follow the polarization attraction
alone. Exchange also splits the potential near the barrier. This changes the
capture of thermal Ar+ by Ar and is left out here, so k is only a reference
value for this pair.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.interpolate import CubicSpline
from pyscf import gto, scf

bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
speed_unit = const.physical_constants["atomic unit of velocity"][0]
hartree_eV = hartree / const.e
nm = bohr * 1e9                      # one bohr in nm
k_unit = bohr**2 * speed_unit * 1e6  # atomic unit of k in cm^3/s

# Inputs
alpha_A3 = 1.64          # polarizability volume, cubic angstrom
mass_u = 39.948          # standard atomic mass of argon, u
temperature = 300.0      # K
pressure_mTorr = 10.0
ion_energy_eV = 10.0     # sheath ion, target atom at rest

alpha = alpha_A3 * 1e-30 / bohr**3
mu_kg = 0.5 * mass_u * const.atomic_mass
mu = mu_kg / const.m_e
k_au = 2 * np.pi * np.sqrt(alpha / mu)
k_cm3 = k_au * k_unit

# Conversion checked by a separate evaluation in SI units
k_si = const.e * np.sqrt(np.pi * alpha_A3 * 1e-30 / (const.epsilon_0 * mu_kg))
assert abs(k_si * 1e6 / k_cm3 - 1) < 1e-6
assert abs(k_cm3 / 6.7e-10 - 1) < 0.01

v_th = np.sqrt(8 * const.k * temperature / (np.pi * mu_kg)) / speed_unit
E_th = 0.5 * mu * v_th**2
b_th = (2 * alpha / E_th) ** 0.25
r_th = b_th / np.sqrt(2)
sigma_th = np.pi * b_th**2

# Barrier condition: minimum over r of r^2 (1 - V/E), found on a grid
r_grid = np.linspace(2.0, 40.0, 400001)
b2_grid = r_grid**2 * (1 + alpha / (2 * r_grid**4 * E_th))
assert abs(b2_grid.min() / b_th**2 - 1) < 1e-6
assert abs(r_grid[b2_grid.argmin()] / r_th - 1) < 1e-3


# Trajectories: length in bohr, time in bohr divided by the asymptotic speed
def start_state(b, strength, r_start):
    tangential = b / r_start
    total2 = 1 + strength / r_start**4
    return [r_start, 0.0, -np.sqrt(total2 - tangential**2), tangential]


def is_captured(b, v):
    strength = alpha / (mu * v**2)
    r_start = 200.0

    def motion(t, y):
        r2 = y[0]**2 + y[1]**2
        pull = -2 * strength / r2**3
        return [y[2], y[3], pull * y[0], pull * y[1]]

    def reaches_centre(t, y):
        return np.hypot(y[0], y[1]) - 1.0

    def escapes(t, y):
        return np.hypot(y[0], y[1]) - (r_start + 1.0)

    reaches_centre.terminal = True
    escapes.terminal = True
    path = solve_ivp(motion, (0, 3000), start_state(b, strength, r_start),
                     method="DOP853", rtol=1e-8, atol=1e-9,
                     events=[reaches_centre, escapes])
    assert path.status == 1
    return len(path.t_events[0]) > 0


speed_factors = (0.5, 1.0, 2.0)
k_paths = []
for factor in speed_factors:
    v = factor * v_th
    low, high = 2.0, 40.0
    assert is_captured(low, v) and not is_captured(high, v)
    for _ in range(16):
        middle = 0.5 * (low + high)
        if is_captured(middle, v):
            low = middle
        else:
            high = middle
    k_paths.append(v * np.pi * (0.5 * (low + high))**2 * k_unit)
assert max(abs(np.array(k_paths) / k_cm3 - 1)) < 1e-3

# Hartree-Fock argon atom: free, in a uniform field, beside a unit charge
atom = gto.M(atom="Ar 0 0 0", basis="aug-cc-pvtz", verbose=0)
free = scf.RHF(atom)
free.conv_tol = 1e-12
E_free = free.kernel()
assert free.converged
h_free = free.get_hcore()
dm_free = free.make_rdm1()


def perturbed_energy(extra):
    mf = scf.RHF(atom)
    mf.conv_tol = 1e-12
    mf.get_hcore = lambda *args: h_free + extra
    energy = mf.kernel(dm_free)
    assert mf.converged
    return energy


def charge_potential(R):
    with atom.with_rinv_origin((0.0, 0.0, R)):
        attraction = atom.intor("int1e_rinv")
    return perturbed_energy(-attraction) + 18.0 / R - E_free


field = 0.002
z_matrix = atom.intor("int1e_r")[2]
alpha_hf = -(perturbed_energy(field * z_matrix)
             + perturbed_energy(-field * z_matrix) - 2 * E_free) / field**2
assert abs(alpha_hf / alpha - 1) < 0.10   # basis and correlation left out
R_far = 30.0
far_ratio = -2 * R_far**4 * charge_potential(R_far) / alpha_hf
assert abs(far_ratio - 1) < 0.01          # higher multipoles fall as 1/R^2

# Capture on the Hartree-Fock point-charge potential at thermal energy
R_nodes = np.arange(6.0, 12.1, 0.75)
scaled = CubicSpline(R_nodes, [R**4 * charge_potential(R) for R in R_nodes])
R_fine = np.linspace(R_nodes[0], R_nodes[-1], 20001)
b2_hf = R_fine**2 * (1 - scaled(R_fine) / R_fine**4 / E_th)
place = b2_hf.argmin()
assert 0 < place < len(R_fine) - 1
k_ratio_hf = b2_hf[place] / np.sqrt(2 * alpha_hf / E_th)
V_ratio_hf = -2 * float(scaled(r_th)) / alpha_hf
assert abs(k_ratio_hf - 1) < 0.15

# Quantized angular momentum in place of the classical area
L_c = mu * v_th * b_th
l_values = np.arange(0, int(2 * L_c))
open_waves = l_values[l_values * (l_values + 1) < L_c**2]
sigma_waves = np.pi / (mu * v_th)**2 * np.sum(2 * open_waves + 1)
wave_change = sigma_waves / sigma_th - 1
assert abs(wave_change) < 0.03

# Size of the atom and the energy at which the barrier reaches it
orbital = free.mo_coeff[:, 8]
r_rms = np.sqrt(orbital @ atom.intor("int1e_r2") @ orbital)
E_touch = alpha / (2 * (2 * r_rms)**4)
E_sh = 0.5 * ion_energy_eV / hartree_eV
v_sh = np.sqrt(2 * E_sh / mu)
b_sh = (2 * alpha / E_sh) ** 0.25
r_sh = b_sh / np.sqrt(2)
sigma_sh = np.pi * b_sh**2
assert r_th > 2 * r_rms > r_sh

# Resonant electron exchange outside the barrier, two-state model
ionization = -free.mo_energy[8]
kappa = np.sqrt(2 * ionization)


def coupling(r):
    return ionization * kappa * r * np.exp(-kappa * r)


def exchange_phase(b, v):
    """Time integral of the coupling along curved paths with b > b_c."""
    b = np.atleast_1d(b)[:, None]
    root = np.sqrt(b**4 - 4 * alpha / (mu * v**2))
    outer2, inner2 = (b**2 + root) / 2, (b**2 - root) / 2
    s = np.linspace(0.0, 30.0, 601)[None, :]
    r = np.sqrt(outer2 + s**2)
    return 2 / v * trapezoid(coupling(r) * r / np.sqrt(r**2 - inner2),
                             s[0], axis=1)


def outside_exchange(v, b_c, scale=1.0):
    edges = np.linspace(b_c, 25.0, 5001)
    b = 0.5 * (edges[1:] + edges[:-1])
    swap = np.sin(scale * exchange_phase(b, v))**2
    return np.sum(2 * np.pi * b * swap) * (edges[1] - edges[0])


def propagated_swap(b, v):
    """Swap probability from amplitudes carried along a trajectory."""
    strength = alpha / (mu * v**2)

    def motion(t, y):
        x, z = y[0].real, y[1].real
        r2 = x * x + z * z
        pull = -2 * strength / r2**3
        w = coupling(np.sqrt(r2)) / v
        return np.array([y[2], y[3], pull * x, pull * z,
                         -1j * w * y[5], -1j * w * y[4]])

    y0 = np.array(start_state(b, strength, 60.0) + [1.0, 0.0], dtype=complex)
    path = solve_ivp(motion, (0, 120), y0, method="DOP853",
                     rtol=1e-9, atol=1e-11)
    return abs(path.y[5, -1])**2


b_probe = 1.12 * b_th
swap_path = propagated_swap(b_probe, v_th)
swap_formula = float(np.sin(exchange_phase(b_probe, v_th)[0])**2)
assert abs(swap_path - swap_formula) < 1e-3

scales = (0.5, 1.0, 2.0)
out_th = [outside_exchange(v_th, b_th, s) / sigma_th for s in scales]
out_sh = [outside_exchange(v_sh, b_sh, s) / sigma_sh for s in scales]
assert max(out_th) < 1.0 < min(out_sh)

# Plasma numbers
density = pressure_mTorr * 1e-3 * const.torr / (const.k * temperature) * 1e-6
frequency = density * k_cm3
path_th = v_th * speed_unit * 1e3 / frequency
sigma_sh_cm2 = sigma_sh * (bohr * 100)**2
path_sh_capture = 10 / (density * sigma_sh_cm2)
path_sh_exchange = 10 / (density * sigma_sh_cm2 * (out_sh[1] + 0.5))

print(f"Polarizability volume, input: {alpha_A3:.2f} A^3")
print(f"Polarizability: {alpha:.3f} a.u.")
print(f"Atomic mass of argon, input: {mass_u:.3f} u")
print(f"Reduced mass: {mu:.1f} electron masses")
print(f"Capture coefficient: {k_au:.5f} a.u.")
print(f"Atomic unit of k: {k_unit:.5e} cm^3/s")
print(f"Capture coefficient: {k_cm3:.3e} cm^3/s")
print(f"Wrong k with full mass for mu: {k_cm3/np.sqrt(2):.3e} cm^3/s")
for factor, value in zip(speed_factors, k_paths):
    print(f"k from trajectories at {factor} x mean speed: {value:.3e} cm^3/s")
print(f"Gas temperature, input: {temperature:.0f} K")
print(f"Pressure, input: {pressure_mTorr:.0f} mTorr")
print(f"Mean relative speed: {v_th*speed_unit:.1f} m/s")
print(f"Relative energy at that speed: {E_th*hartree_eV:.4f} eV")
print(f"Capture impact parameter b_c: {b_th*nm:.3f} nm")
print(f"Barrier radius r_c: {r_th*nm:.3f} nm")
print(f"Capture cross section: {sigma_th*nm**2:.3f} nm^2")
print(f"Gas density: {density:.3e} cm^-3")
print(f"Capture frequency: {frequency:.3e} s^-1")
print(f"Mean relative speed / capture frequency: {path_th:.2f} mm")
print(f"HF/aug-cc-pVTZ polarizability: {alpha_hf*(bohr*1e10)**3:.3f} A^3")
print(f"Distance of far point charge: {R_far*nm:.3f} nm")
print(f"HF energy / polarization law, far charge: {far_ratio:.4f}")
print(f"HF energy / polarization law at r_c: {V_ratio_hf:.3f}")
print(f"k on HF potential / Langevin k, same alpha: {k_ratio_hf:.3f}")
print(f"Angular momentum at b_c: {L_c:.1f} hbar")
print(f"Change of k by partial-wave sum, at mean speed only: {100*wave_change:.2f} percent")
print(f"HF rms radius of Ar 3p orbital: {r_rms*nm:.3f} nm")
print(f"Relative energy where r_c = 2 rms radii: {E_touch*hartree_eV:.2f} eV")
print(f"Sheath ion energy, input: {ion_energy_eV:.0f} eV")
print(f"Relative energy in sheath: {E_sh*hartree_eV:.1f} eV")
print(f"Formal r_c in sheath: {r_sh*nm:.3f} nm")
print(f"Formal capture cross section in sheath: {sigma_sh*nm**2:.4f} nm^2")
print(f"HF orbital ionization energy: {ionization*hartree_eV:.2f} eV")
print(f"Impact parameter of exchange test: {b_probe*nm:.3f} nm")
print(f"Swap probability, propagated: {swap_path:.4f}")
print(f"Swap probability, sin^2 formula: {swap_formula:.4f}")
print("Exchange outside barrier / capture cross section:")
for s, thermal, sheath in zip(scales, out_th, out_sh):
    print(f"  coupling x {s}: thermal {thermal:.3f}, sheath {sheath:.2f}")
print(f"Sheath mean free path, formal capture: {path_sh_capture:.1f} mm")
print(f"Sheath mean free path, exchange model: {path_sh_exchange:.1f} mm")
print("all assertions hold")
```

Output:

```
Polarizability volume, input: 1.64 A^3
Polarizability: 11.067 a.u.
Atomic mass of argon, input: 39.948 u
Reduced mass: 36410.4 electron masses
Capture coefficient: 0.10954 a.u.
Atomic unit of k: 6.12616e-09 cm^3/s
Capture coefficient: 6.711e-10 cm^3/s
Wrong k with full mass for mu: 4.745e-10 cm^3/s
k from trajectories at 0.5 x mean speed: 6.711e-10 cm^3/s
k from trajectories at 1.0 x mean speed: 6.711e-10 cm^3/s
k from trajectories at 2.0 x mean speed: 6.711e-10 cm^3/s
Gas temperature, input: 300 K
Pressure, input: 10 mTorr
Mean relative speed: 563.9 m/s
Relative energy at that speed: 0.0329 eV
Capture impact parameter b_c: 0.615 nm
Barrier radius r_c: 0.435 nm
Capture cross section: 1.190 nm^2
Gas density: 3.219e+14 cm^-3
Capture frequency: 2.160e+05 s^-1
Mean relative speed / capture frequency: 2.61 mm
HF/aug-cc-pVTZ polarizability: 1.547 A^3
Distance of far point charge: 1.588 nm
HF energy / polarization law, far charge: 1.0039
HF energy / polarization law at r_c: 1.071
k on HF potential / Langevin k, same alpha: 1.034
Angular momentum at b_c: 109.2 hbar
Change of k by partial-wave sum, at mean speed only: -0.29 percent
HF rms radius of Ar 3p orbital: 0.096 nm
Relative energy where r_c = 2 rms radii: 0.86 eV
Sheath ion energy, input: 10 eV
Relative energy in sheath: 5.0 eV
Formal r_c in sheath: 0.124 nm
Formal capture cross section in sheath: 0.0966 nm^2
HF orbital ionization energy: 16.09 eV
Impact parameter of exchange test: 0.689 nm
Swap probability, propagated: 0.6159
Swap probability, sin^2 formula: 0.6159
Exchange outside barrier / capture cross section:
  coupling x 0.5: thermal 0.153, sheath 3.49
  coupling x 1.0: thermal 0.205, sheath 4.15
  coupling x 2.0: thermal 0.263, sheath 4.85
Sheath mean free path, formal capture: 32.2 mm
Sheath mean free path, exchange model: 6.9 mm
all assertions hold
```
